\section*{Ion--quadrupole potentials of a P-state atom in Hund's cases (a) and (c)}

An ion at distance $R$ from a P-state atom with a quadrupole moment splits the atom's degenerate states by energies proportional to $R^{-3}$. This page derives these potentials twice: first from the electron density and explicit coupling coefficients, then from the field gradient and the algebra of angular-momentum operators. It evaluates them for a model of $\mathrm{H^+ + O(^3P)}$ and closes with what each route assumes.

\subsection*{Conventions and result}

We use Hartree atomic units, so the electron has charge $-1$ and angular momenta are in units of $\hbar$. A neutral atom of nuclear charge $Z$ sits at the origin. The ion is a point charge $q$ held at $\mathbf R=R\,\mathbf e_z$, and the interaction is
\begin{equation}
W=q\left(\frac{Z}{R}-\sum_i\frac{1}{|\mathbf R-\mathbf r_i|}\right).
\label{eq:W}
\end{equation}
The atom is in an $LS$ term of definite parity with $L=1$ and spin $S$. We work within the $3(2S+1)$ states of this term, with the Hamiltonian
\begin{equation}
H=A\,\mathbf L\cdot\mathbf S+W .
\label{eq:H}
\end{equation}
With $\mathbf J=\mathbf L+\mathbf S$, the levels of the free atom lie at $E_J=\tfrac12A[J(J+1)-2-S(S+1)]$. The signed projections of $\mathbf L$, $\mathbf S$ and $\mathbf J$ on the axis are $\Lambda$, $M_S$ and $\Omega=\Lambda+M_S$. States with $\Lambda=0$ are called $\Sigma$, and states with $\Lambda=\pm1$ are called $\Pi$. The interaction $W$ commutes with $L_z$ and with $\mathbf S$, and $H$ commutes with $J_z$.

The quadrupole operator is defined by
\begin{equation}
\Theta_{\alpha\beta}=-\frac12\sum_i\left(3r_{i\alpha}r_{i\beta}-r_i^2\delta_{\alpha\beta}\right),
\qquad
\Theta_{zz}=-\sum_i r_i^2P_2(\cos\theta_i),
\label{eq:Theta}
\end{equation}
where $P_2$ is the second Legendre polynomial. We write $\Theta_0$ for the expectation value of $\Theta_{zz}$ in the state $\Lambda=0$, and $\Theta_{JJ}$ for that in the state $|J,\Omega=J\rangle$. The energy scale of the interaction is
\begin{equation}
v=\frac{q\Theta_0}{R^3}.
\end{equation}

\textbf{Case (a)} is the limit $|A|\ll|v|$, in which $W$ is diagonalised first and $\Lambda$ labels the states. When the atom's charge lies inside the sphere $r<R$, the potentials are
\begin{equation}
V_\Sigma=\frac{q\Theta_0}{R^3},\qquad V_\Pi=-\frac{q\Theta_0}{2R^3}.
\label{eq:casea}
\end{equation}
The spin--orbit term adds $A\Lambda M_S$ to these in first order.

\textbf{Case (c)} is the limit $|v|\ll|A|$, in which the spin--orbit term is diagonalised first and $J$ labels the states. The shift from $E_J$ is
\begin{equation}
V_{J\Omega}=\frac{q\Theta_{JJ}}{R^3}\,\frac{3\Omega^2-J(J+1)}{J(2J-1)}\qquad(J\ge1),
\label{eq:casec}
\end{equation}
and it is zero for $J=0$ and $J=\tfrac12$. The two moments are related by
\begin{equation}
\frac{\Theta_{JJ}}{\Theta_0}=
\begin{cases}
-\dfrac12, & J=S+1,\\[2ex]
\dfrac{2J-1}{2(J+1)}, & J=S,\\[2ex]
-\dfrac{J(2J-1)}{2(J+1)(2J+3)}, & J=S-1.
\end{cases}
\label{eq:ratio}
\end{equation}
Thus $\Theta_{JJ}=-\Theta_0/2$ for $^2\mathrm P_{3/2}$ and $^3\mathrm P_2$, and $\Theta_{JJ}=\Theta_0/4$ for $^3\mathrm P_1$.

For a single configuration $p^N$ outside closed shells, with mean square radius $\langle r^2\rangle$ of the $p$ orbital,
\begin{equation}
\Theta_0=-\frac25\,\sigma\langle r^2\rangle,\qquad
\sigma=\begin{cases}+1, & p^1\;{}^2\mathrm P,\quad p^4\;{}^3\mathrm P,\\ -1, & p^2\;{}^3\mathrm P,\quad p^5\;{}^2\mathrm P.\end{cases}
\label{eq:Theta0}
\end{equation}
One $p$ hole has the sign opposite to that of one $p$ electron, while $\mathrm O(2p^4\;{}^3\mathrm P)$ has the same sign as one $p$ electron.

\subsection*{Route 1: electron density and coupling coefficients}

\paragraph{Step 1: the states.}
Let the $p$ orbitals be $u(r)Y_{1m}(\theta,\phi)/r$, with a common radial function normalised by $\int_0^\infty u^2\,dr=1$. In each of the four terms of Eq.~\eqref{eq:Theta0}, $S$ is the highest spin of the configuration. There are three Slater determinants with $M_S=S$, one for each value of $\Lambda$, so these determinants are the states of the term:
\begin{itemize}
\item $p^1$: one spin-up electron with $m=\Lambda$;
\item $p^2$: the spin-up set filled except for $m=-\Lambda$;
\item $p^4$: the spin-up set filled, and one spin-down electron with $m=\Lambda$;
\item $p^5$: both sets filled except for the spin-down orbital with $m=-\Lambda$.
\end{itemize}
Because $W$ commutes with $L_z$ and $\mathbf S$, it is diagonal in the basis $|\Lambda,M_S\rangle$ and its elements do not depend on $M_S$. It is a one-electron multiplicative operator, so each diagonal element is the Coulomb energy of the ion with the nucleus and the electron density.

\paragraph{Step 2: the density.}
The angular densities $|Y_{10}|^2=3\cos^2\theta/4\pi$ and $|Y_{1,\pm1}|^2=3\sin^2\theta/8\pi$ can be written together as
\begin{equation}
|Y_{1m}|^2=\frac{1+2a_mP_2(\cos\theta)}{4\pi},\qquad a_0=1,\quad a_{\pm1}=-\frac12 .
\end{equation}
The three $a_m$ sum to zero, so a filled set of one spin is spherical. Each determinant of Step 1 is then a spherical distribution with one orbital added ($\sigma=+1$) or removed ($\sigma=-1$). Since $a_{-m}=a_m$, the electron density is
\begin{equation}
n_\Lambda(\mathbf r)=n_s(r)+\sigma a_\Lambda\,\frac{u^2(r)}{2\pi r^2}\,P_2(\cos\theta).
\label{eq:density}
\end{equation}
The spherical part $n_s$ includes the closed shells and integrates to $Z$.

The integral of $P_2P_k$ over solid angle is $(4\pi/5)\delta_{k2}$. Integrating $-r^2P_2$ against Eq.~\eqref{eq:density} therefore gives
\begin{equation}
\langle\Lambda|\Theta_{zz}|\Lambda\rangle=-\frac25\,\sigma a_\Lambda\langle r^2\rangle,
\qquad \langle r^2\rangle=\int_0^\infty u^2r^2\,dr .
\end{equation}
For $\Lambda=0$ this is Eq.~\eqref{eq:Theta0}.

\paragraph{Step 3: the Coulomb energy.}
With $r_<$ and $r_>$ the smaller and the larger of $r$ and $R$, the Laplace expansion reads
\begin{equation}
\frac{1}{|\mathbf R-\mathbf r|}=\sum_{k=0}^\infty\frac{r_<^k}{r_>^{k+1}}P_k(\cos\theta).
\end{equation}
Insert it in Eq.~\eqref{eq:W} and integrate over the density. Orthogonality leaves the terms $k=0$ and $k=2$:
\begin{equation}
\langle\Lambda|W|\Lambda\rangle=U(R)-\frac25\,q\sigma a_\Lambda\,G(R).
\label{eq:full}
\end{equation}
In the first term the nucleus cancels the electrons inside the sphere, and what remains is
\begin{equation}
U(R)=4\pi q\int_R^\infty n_s(r)\left(\frac1R-\frac1r\right)r^2\,dr .
\label{eq:U}
\end{equation}
The radial factor of the second term is
\begin{equation}
G(R)=\int_0^\infty u^2\frac{r_<^2}{r_>^3}\,dr
=\frac{\langle r^2\rangle}{R^3}-\int_R^\infty u^2\left(\frac{r^2}{R^3}-\frac{R^2}{r^3}\right)dr .
\label{eq:G}
\end{equation}
When the charge lies inside the sphere, both integrals over $r>R$ vanish. Then $\langle\Lambda|W|\Lambda\rangle=a_\Lambda v$, which is Eq.~\eqref{eq:casea}.

\paragraph{Step 4: the fine-structure levels.}
The coupled states are
\begin{equation}
|J,\Omega\rangle=\sum_\Lambda\langle1,\Lambda;S,\Omega-\Lambda|J,\Omega\rangle\,|\Lambda,\Omega-\Lambda\rangle .
\end{equation}
The interaction does not connect different $\Omega$, so its diagonal elements are the first-order shifts within a level. It does not connect different $\Lambda$ either, so each shift is a weighted mean of $V_\Sigma$ and $V_\Pi$. Let $w=|\langle1,0;S,\Omega|J,\Omega\rangle|^2$ be the weight of $\Sigma$ in the state. Then
\begin{equation}
V_{J\Omega}=wV_\Sigma+(1-w)V_\Pi=\frac{3w-1}{2}\,v .
\label{eq:mean}
\end{equation}
The standard Clebsch--Gordan coefficients for coupling with a unit angular momentum give the weights below. We abbreviate $D=3\Omega^2-J(J+1)$.
\begin{equation}
\begin{aligned}
J&=S+1: & w&=\frac{J^2-\Omega^2}{J(2J-1)}, & 3w-1&=-\frac{D}{J(2J-1)},\\
J&=S: & w&=\frac{\Omega^2}{J(J+1)}, & 3w-1&=\frac{D}{J(J+1)},\\
J&=S-1: & w&=\frac{(J+1)^2-\Omega^2}{(J+1)(2J+3)}, & 3w-1&=-\frac{D}{(J+1)(2J+3)}.
\end{aligned}
\label{eq:weights}
\end{equation}
In all three rows the shift is proportional to $D$, which vanishes for $J=0$ and $J=\tfrac12$. At $\Omega=J$ we have $D=J(2J-1)$, and the same weighted mean gives $\Theta_{JJ}=\tfrac12(3w-1)\Theta_0$. This yields Eq.~\eqref{eq:ratio}. Dividing the shift at general $\Omega$ by that at $\Omega=J$ yields Eq.~\eqref{eq:casec}.

For $^3\mathrm P_2$ the weights at $|\Omega|=2,1,0$ are $0,\tfrac12,\tfrac23$, and the shifts are $-v/2$, $v/4$, $v/2$. For $^3\mathrm P_1$ the weights at $|\Omega|=1,0$ are $\tfrac12,0$, and the shifts are $v/4$, $-v/2$.

\subsection*{Route 2: field gradient and operator algebra}

\paragraph{Step 1: the interaction as a tensor product.}
Let the atom's charge lie inside $r<R$, where the Taylor series of the ion's potential $\varphi(\mathbf r)=q/|\mathbf R-\mathbf r|$ about the nucleus converges. Since $\nabla^2\varphi=0$ there, the term of order $k$ is a harmonic polynomial, that is, a tensor of rank $k$ and parity $(-1)^k$. The term $k=0$ vanishes because the atom is neutral. Within the P term, odd $k$ vanish by parity and $k>2$ by the triangle rule for $L=1$.

This leaves $k=2$. Summing over repeated Greek indices, and using $\nabla^2\varphi=0$ to insert the trace term of Eq.~\eqref{eq:Theta}, we have
\begin{equation}
W=-\frac12\sum_ir_{i\alpha}r_{i\beta}\,\varphi_{\alpha\beta}=\frac13\Theta_{\alpha\beta}\varphi_{\alpha\beta},
\qquad
\varphi_{\alpha\beta}=\partial_\alpha\partial_\beta\varphi\big|_0=\frac{q}{R^3}\left(3\delta_{\alpha z}\delta_{\beta z}-\delta_{\alpha\beta}\right).
\end{equation}
Because $\Theta_{\alpha\beta}$ is traceless, this reduces to $W=q\Theta_{zz}/R^3$.

\paragraph{Step 2: an equivalent operator.}
From any angular momentum $\mathbf K$ we can build the symmetric traceless tensor
\begin{equation}
Q_{\alpha\beta}(\mathbf K)=\frac32\left(K_\alpha K_\beta+K_\beta K_\alpha\right)-\delta_{\alpha\beta}\mathbf K^2,
\qquad Q_{zz}=3K_z^2-\mathbf K^2 .
\end{equation}
By the Wigner--Eckart theorem, a rank-2 tensor within one multiplet with $K\ge1$ is a multiple of $Q_{\alpha\beta}(\mathbf K)$, and within a multiplet with $K<1$ it vanishes. The quadrupole operator has rank 2 under orbital rotations and does not act on spin, so within the term it is a multiple of $Q_{\alpha\beta}(\mathbf L)$. In the state $\Lambda=0$ the value of $Q_{zz}(\mathbf L)$ is $-2$, which fixes the multiple:
\begin{equation}
\Theta_{\alpha\beta}=-\frac{\Theta_0}{2}\,Q_{\alpha\beta}(\mathbf L),
\qquad
W=v\left(1-\frac32L_z^2\right).
\label{eq:equiv}
\end{equation}
The eigenvalues $L_z^2=0$ and $1$ give Eq.~\eqref{eq:casea}.

\paragraph{Step 3: projection on a level.}
The tensor $Q_{\alpha\beta}(\mathbf L)$ also has rank 2 under the rotations generated by $\mathbf J$. It therefore vanishes within a level with $J<1$, and within a level with $J\ge1$
\begin{equation}
Q_{\alpha\beta}(\mathbf L)=c_J\,Q_{\alpha\beta}(\mathbf J).
\label{eq:cJ}
\end{equation}
To find $c_J$ we multiply both sides on the right by $J_\alpha J_\beta$, which does not lead out of the level.

Let $\mathbf K$ stand for either $\mathbf L$ or $\mathbf J$, and put $X=\mathbf K\cdot\mathbf J$. As a scalar, $X$ commutes with $\mathbf J$, so
\begin{equation}
K_\beta K_\alpha J_\alpha J_\beta=K_\beta XJ_\beta=X^2 .
\end{equation}
For the other ordering we use $[K_\alpha,K_\beta]=i\epsilon_{\alpha\beta\gamma}K_\gamma$ and $\epsilon_{\alpha\beta\gamma}J_\alpha J_\beta=iJ_\gamma$:
\begin{equation}
K_\alpha K_\beta J_\alpha J_\beta=X^2+i\epsilon_{\alpha\beta\gamma}K_\gamma J_\alpha J_\beta=X^2-X .
\end{equation}
Adding the two orderings gives
\begin{equation}
Q_{\alpha\beta}(\mathbf K)J_\alpha J_\beta=3X^2-\frac32X-\mathbf K^2\mathbf J^2 .
\end{equation}
For $\mathbf K=\mathbf J$ we have $X=J(J+1)$, and the right side equals $\tfrac12J(J+1)(2J-1)(2J+3)$. For $\mathbf K=\mathbf L$ we have $\mathbf K^2=2$, and $X$ follows from squaring $\mathbf S=\mathbf J-\mathbf L$. The ratio of the two contractions is
\begin{equation}
c_J=\frac{3X(2X-1)-4J(J+1)}{J(J+1)(2J-1)(2J+3)},
\qquad X=\frac{J(J+1)+2-S(S+1)}{2}.
\end{equation}
For $J=S+1$, $S$ and $S-1$, the values of $X$ are $J+1$, $1$ and $-J$. The numerator then factorises as $(J+1)(2J+3)$, $-(2J-1)(2J+3)$ and $J(2J-1)$, so that, in the same order,
\begin{equation}
c_J=\frac{1}{J(2J-1)},\qquad -\frac{1}{J(J+1)},\qquad \frac{1}{(J+1)(2J+3)} .
\end{equation}
The $zz$ components of Eqs.~\eqref{eq:equiv} and \eqref{eq:cJ} now give
\begin{equation}
V_{J\Omega}=-\frac v2\,c_J\left[3\Omega^2-J(J+1)\right],
\qquad
\Theta_{JJ}=-\frac{\Theta_0}{2}\,c_J\,J(2J-1).
\end{equation}
These are Eqs.~\eqref{eq:casec} and \eqref{eq:ratio}.

\paragraph{Step 4: the value of $\Theta_0$.}
One matrix element remains, and we take it from real orbitals $p_x,p_y,p_z$ with a common radial function. Let $(\hat x,\hat y,\hat z)=\mathbf r/r$ and let a bar denote the average over the sphere. Then $\overline{\hat z^2}=\tfrac13$ and $\overline{\hat z^4}=\tfrac15$, and $\hat x^2+\hat y^2+\hat z^2=1$ gives $\overline{\hat x^2\hat z^2}=\tfrac1{15}$. The orbital $p_z$ has angular weight $3\hat z^2$ and $p_x$ has $3\hat x^2$, so
\begin{equation}
\langle P_2\rangle_{p_z}=\frac32\left(\frac35-\frac13\right)=\frac25,
\qquad
\langle P_2\rangle_{p_x}=\langle P_2\rangle_{p_y}=\frac32\left(\frac15-\frac13\right)=-\frac15 .
\end{equation}
A determinant with occupation numbers $N_x,N_y,N_z$ therefore has
\begin{equation}
\langle\Theta_{zz}\rangle=\frac15\langle r^2\rangle\left(N_x+N_y-2N_z\right).
\end{equation}
The determinant with $M_S=S$ and $\Lambda=0$ is invariant under rotation about $z$, so for each spin its $p_x$ and $p_y$ orbitals are both filled or both empty. For $N=1,2,4,5$ the occupations are $(0,0,1)$, $(1,1,0)$, $(1,1,2)$ and $(2,2,1)$. The bracket takes the values $-2,2,-2,2$, which is Eq.~\eqref{eq:Theta0}.

\subsection*{Joining the two cases: a model of $\mathrm{H^+ + O(^3P)}$}

For $S=1$ we diagonalise Eq.~\eqref{eq:H} with $W$ from Eq.~\eqref{eq:equiv}, using $\mathbf L\cdot\mathbf S=L_zS_z+\tfrac12(L_+S_-+L_-S_+)$ in the basis $|\Lambda,M_S\rangle$. The states $|1,1\rangle$ and $(|1,-1\rangle-|-1,1\rangle)/\sqrt2$ are eigenstates. The pair $|1,0\rangle$, $|0,1\rangle$ and the pair $(|1,-1\rangle+|-1,1\rangle)/\sqrt2$, $|0,0\rangle$ give the blocks
\begin{equation}
H_{\Omega=1}=\begin{pmatrix}-v/2&A\\A&v\end{pmatrix},
\qquad
H_{\Omega=0}=\begin{pmatrix}-A-v/2&\sqrt2A\\\sqrt2A&v\end{pmatrix}.
\end{equation}
Negative $\Omega$ repeats the energies of positive $\Omega$. We label the eigenvalues $E_{J,|\Omega|}$ by the level they reach at large $R$, with the upper signs for $J=2$:
\begin{equation}
\begin{aligned}
E_{2,2}&=A-\frac v2,\qquad E_{1,0}=-A-\frac v2,\\
E_{2,1},\,E_{1,1}&=\frac v4\pm A\sqrt{1+\frac{9v^2}{16A^2}},\\
E_{2,0},\,E_{0,0}&=-\frac A2+\frac v4\pm\frac{3A}{2}\sqrt{1+\frac{v}{3A}+\frac{v^2}{4A^2}} .
\end{aligned}
\label{eq:eig}
\end{equation}
Expansion in $v/A$ returns Eq.~\eqref{eq:casec}, with next terms $\pm\tfrac{1}{2}(3v/4)^2/A$ in the $\Omega=1$ block and $\pm\tfrac{1}{6}v^2/A$ in the $\Omega=0$ block. Expansion in $A/v$ returns $V_\Sigma$ and $V_\Pi+A\Lambda M_S$, with next terms of magnitude $\tfrac{2}{3}|A^2/v|$ and $\tfrac{4}{3}|A^2/v|$ in the same two blocks.

For the proton, $q=1$. For the $2p^4$ atom we assume $u\propto r^2e^{-\zeta r}$ with $\zeta=2\,a_0^{-1}$, and an assumed spin--orbit constant $A/hc=-80\ \mathrm{cm^{-1}}$. The numbers below belong to this model. It has $\langle r^2\rangle=15/(2\zeta^2)=1.875\,a_0^2$ and $\Theta_0=-0.750\,ea_0^2$. Hence $v<0$: the $\Sigma$ potential is attractive and the $\Pi$ potential is repulsive. The two energy scales are equal at
\begin{equation}
R_*=\left|\frac{q\Theta_0}{A}\right|^{1/3}=12.7\,a_0 .
\end{equation}

The table compares the limiting formulas with Eq.~\eqref{eq:eig} at $R_1=6\,a_0$, where $v/A=9.53$, and at $R_2=30\,a_0$, where $v/A=0.076$. Energies are divided by $hc$ and given in $\mathrm{cm^{-1}}$.

\begin{center}
\begin{tabular}{cc|rr|rr}
 & & \multicolumn{2}{c|}{$R_1$} & \multicolumn{2}{c}{$R_2$}\\
$J,|\Omega|$ & case (a) label & $V_\Lambda+A\Lambda M_S$ & $E_{J,|\Omega|}$ & $V_{J\Omega}$ & $E_{J,|\Omega|}-E_J$\\ \hline
$2,0$ & $\Sigma$ & $-762.1$ & $-772.4$ & $-3.05$ & $-3.12$\\
$2,1$ & $\Sigma$ & $-762.1$ & $-767.6$ & $-1.52$ & $-1.65$\\
$2,2$ & $\Pi$ & $301.0$ & $301.0$ & $3.05$ & $3.05$\\
$1,1$ & $\Pi$ & $381.0$ & $386.6$ & $-1.52$ & $-1.39$\\
$1,0$ & $\Pi$ & $461.0$ & $461.0$ & $3.05$ & $3.05$\\
$0,0$ & $\Pi$ & $461.0$ & $471.4$ & $0$ & $0.08$
\end{tabular}
\end{center}

To place the charge-transfer threshold, we assume that the channel $\mathrm H(1s)+\mathrm{O^+}(2p^3\;{}^4\mathrm S)$ has the asymptotic energy $-A$ of the $J=1$ level, and we leave out the coupling between the two channels. Both fragments of this channel are spherical and one is neutral, so without overlap its first-order electrostatic potential is flat. The curve $E_{1,0}$ lies above this threshold by $|v|/2$. The condition $E_{1,1}=-A$ reduces to $v(v-A)=0$. In the model, the $|\Omega|=1$ curve from $J=1$ thus lies below the threshold for $R>R_*$ and crosses it at $R_*$.

\subsection*{What each route assumes}

\paragraph{Shared premises.}
Both routes take fixed nuclei, a point ion and a neutral atom that keeps its electrons. Both restrict $H$ to one $LS$ term, so induction, which comes from coupling to other terms, is outside the calculation. Both take $A$ to be independent of $R$. Case (a) then requires $R^3\ll R_*^3$ with the charge still inside the sphere $r<R$, and case (c) requires $R^3\gg R_*^3$. For a $^3\mathrm P$ term, the expansions of Eq.~\eqref{eq:eig} give the leading correction on each side.

\paragraph{Route 1.}
This route assumes from its first step a single configuration with one radial function, and it takes the Clebsch--Gordan coefficients as known. It does not assume a small atom until the end of Step 3, so Eq.~\eqref{eq:full} holds for the unperturbed density at any $R$. Penetration adds the common shift $U(R)$ and replaces $\langle r^2\rangle/R^3$ by $G(R)$. Measured from $U(R)$, the $\Sigma$ and $\Pi$ energies keep the ratio $-2:1$, and the weights of Eq.~\eqref{eq:weights} are unchanged. For the model orbital at $R_1$, Eq.~\eqref{eq:G} puts $G$ below $\langle r^2\rangle/R^3$ by $2.7$ parts per million.

\paragraph{Route 2.}
This route assumes from its first step that the charge lies inside $r<R$, so it yields neither $U(R)$ nor the correction to $G(R)$. Its Steps 1 to 3 use parity, the commutation rules and the Wigner--Eckart theorem, and no orbitals. Equations~\eqref{eq:casea}, \eqref{eq:casec} and \eqref{eq:ratio} therefore hold for a correlated $LS$ term as well, with $\Theta_0$ taken from its wavefunction. The single configuration enters in Step 4, for Eq.~\eqref{eq:Theta0}.

Applying the theorem to $\Theta_{\alpha\beta}$ directly within a level shows that Eq.~\eqref{eq:casec} gives the $R^{-3}$ term for any isolated level of definite parity and $J\ge1$. Without $LS$ coupling, $\Theta_{JJ}$ is a separate parameter of each level, since Eq.~\eqref{eq:ratio} rests on definite $L$ and $S$.